# Dose matching of Gaussian profiles across a layer boundary

Dear colleague,

An implant through a surface layer can be described with two Gaussians, one for each material, joined so that no ion is lost or counted twice at the boundary. The join has a closed form. Below I state the premises, derive it, turn it into a sampling rule for Monte Carlo work, and evaluate it for aluminium passing through an oxide into silicon carbide.

## 1. Premises and conventions

Depth $x$ is measured inward from the outer surface of the top layer, along the surface normal. The top layer, material 1, fills $0<x<t$. The substrate, material 2, fills $x>t$. The incident dose is $Q$, in ions per area, and $n(x)$ is the concentration of stopped ions, in ions per volume.

**Premise 1: bulk profiles.** The same beam, sent into a thick piece of material $i$ alone, gives the normalised depth distribution

$$g_i(x)=\frac{1}{\sqrt{2\pi}\,s_i}\exp\!\left[-\frac{(x-R_i)^2}{2s_i^2}\right],\qquad \int_{-\infty}^{\infty}g_i\,dx=1 .$$

Here $R_i>0$ is the mean projected range and $s_i>0$ is the straggle, the standard deviation of depth. The part of $g_i$ at $x<0$ is counted as ions that leave through the surface. With this convention each incident ion has a place in the count.

**Premise 2: top layer.** The substrate does not alter the profile above the boundary:

$$n(x)=Q\,g_1(x),\qquad 0<x<t .$$

**Premise 3: substrate.** Below the boundary the profile is a shifted section of the substrate's own Gaussian:

$$n(x)=Q\,g_2(x-t+t_2),\qquad x>t .$$

The length $t_2$ is the substrate-equivalent thickness of the layer. An ion at the boundary is treated as though it had already passed through a thickness $t_2$ of substrate material.

**Premise 4: dose matching.** The number of ions that do not pass the boundary is the same in both descriptions:

$$\int_{-\infty}^{t}g_1(x)\,dx=\int_{-\infty}^{t_2}g_2(x)\,dx .$$

Since both distributions are normalised, this is equivalent to equating the numbers that do pass. The "dose stopped above the boundary" in this letter includes the ions assigned to negative depth. Section 6 shows what changes if they are left out.

## 2. The equivalent thickness

Define the standard normal density and its cumulative distribution,

$$\varphi(z)=\frac{e^{-z^2/2}}{\sqrt{2\pi}},\qquad \Phi(z)=\int_{-\infty}^{z}\varphi(z')\,dz'=\frac12\left[1+\operatorname{erf}\frac{z}{\sqrt2}\right].$$

On the left of the matching condition, substitute $z=(x-R_1)/s_1$, so that $dx=s_1\,dz$. The factor $s_1$ cancels the one in the normalisation, and the upper limit becomes

$$u=\frac{t-R_1}{s_1}.$$

The left side is therefore $\Phi(u)$. On the right, the substitution $z=(x-R_2)/s_2$ gives $\Phi\big((t_2-R_2)/s_2\big)$ in the same way. The condition now reads

$$\Phi\!\left(\frac{t-R_1}{s_1}\right)=\Phi\!\left(\frac{t_2-R_2}{s_2}\right).$$

The derivative of $\Phi$ is $\varphi$, which is positive at every finite argument. Thus $\Phi$ is strictly increasing, and equal values require equal arguments:

$$\frac{t_2-R_2}{s_2}=\frac{t-R_1}{s_1}.$$

Solving for $t_2$ gives one solution for each $t$:

$$\boxed{\,t_2=R_2+(t-R_1)\frac{s_2}{s_1}\,}$$

In words, the boundary must lie the same number of standard deviations from the mean in both materials.

For $t_2$ to be read as a thickness it must not be negative. From the boxed formula, this means $u\ge -R_2/s_2$. Since $t\ge0$ implies $u\ge-R_1/s_1$, the requirement is met for every layer thickness when $R_1/s_1\le R_2/s_2$.

## 3. The profile in the substrate

Insert $t_2$ into the argument of the substrate Gaussian:

$$\frac{(x-t+t_2)-R_2}{s_2}
=\frac{x-t}{s_2}+\frac{t_2-R_2}{s_2}
=u+\frac{x-t}{s_2}.$$

The complete profile is then

$$n(x)=\begin{cases}
\dfrac{Q}{\sqrt{2\pi}\,s_1}\exp\!\left[-\dfrac{(x-R_1)^2}{2s_1^2}\right], & 0<x<t,\\
\dfrac{Q}{\sqrt{2\pi}\,s_2}\exp\!\left[-\dfrac12\left(u+\dfrac{x-t}{s_2}\right)^2\right], & x>t.
\end{cases}$$

The range $R_2$ has cancelled. It appears in $t_2$, but the profile depends on $t_2-R_2$, which is fixed by $t$, $R_1$, $s_1$ and $s_2$. Under these premises, a revised value of $R_2$ at unchanged $s_2$ leaves the predicted profile where it was.

The dose in the substrate follows by putting $z=u+(x-t)/s_2$:

$$Q_{\rm s}=\int_t^\infty n(x)\,dx=Q\int_u^\infty\varphi(z)\,dz=Q\,[1-\Phi(u)].$$

The ions that do not pass the boundary number $Q\Phi(u)$, so the two parts sum to $Q$.

## 4. What the profile looks like at the boundary

**Concentration step.** Approaching $x=t$ from either side, the exponential factor tends to $e^{-u^2/2}$. The prefactors differ, and so

$$\frac{n(t^+)}{n(t^-)}=\frac{s_1}{s_2}.$$

Matching the dose therefore produces a jump in concentration whenever the straggles differ. The jump is upward on entering the substrate if $s_2<s_1$.

**Centre of the substrate Gaussian.** The exponent vanishes at

$$x_{\rm c}=t-s_2u=t+(R_1-t)\frac{s_2}{s_1}.$$

If $t<R_1$, this point lies in the substrate and is the maximum of the substrate profile. If $t\ge R_1$, the substrate profile falls from the boundary onward.

**Mean depth of the substrate ions.** Measured from the boundary, an ion's depth is $x-t=s_2(z-u)$. Averaging over those with $z>u$ gives

$$\bar d=\frac{s_2}{1-\Phi(u)}\int_u^\infty(z-u)\,\varphi(z)\,dz .$$

Because $\varphi'(z)=-z\varphi(z)$, the first part of the integral is $\int_u^\infty z\varphi\,dz=\varphi(u)$. The second part is $-u[1-\Phi(u)]$. Hence

$$\bar d=s_2\left[\frac{\varphi(u)}{1-\Phi(u)}-u\right].$$

The centre of the Gaussian lies at $x_{\rm c}-t=-s_2u$ below the boundary. The mean is deeper than this by the positive amount $s_2\varphi(u)/[1-\Phi(u)]$, because the shallow side of the Gaussian has been cut off.

**Sensitivity to layer thickness.** With the beam unchanged, differentiate $Q_{\rm s}=Q[1-\Phi(u)]$ and use $du/dt=1/s_1$:

$$\frac{dQ_{\rm s}}{dt}=-\frac{Q\,\varphi(u)}{s_1}=-n(t^-).$$

The rate at which a thicker layer removes dose from the substrate equals the concentration just above the boundary. At the same time the distance $x_{\rm c}-t$ changes at the rate $-s_2/s_1$.

## 5. The same result as a Monte Carlo rule

The matched profile can be sampled without a table of concentrations. Draw a standard normal number $Z$ and assign the depth

$$X=\begin{cases}
R_1+s_1Z,& Z<u,\\
t+s_2(Z-u),& Z\ge u.
\end{cases}$$

Both lines give $X=t$ at $Z=u$, and both increase with $Z$. The map is therefore continuous and strictly increasing. For $x\ge t$, the event $X\le x$ is the same as $Z\le u+(x-t)/s_2$, so that

$$P(X\le x)=\Phi\!\left(u+\frac{x-t}{s_2}\right).$$

Its derivative, multiplied by $Q$, is

$$\frac{Q}{s_2}\,\varphi\!\left(u+\frac{x-t}{s_2}\right),$$

which is the substrate profile of Section 3. For $x<t$ the same argument gives $Qg_1(x)$. Samples with $X<0$ are the ions that leave through the surface.

There is an equivalent form for depths $X_1=R_1+s_1Z$ drawn from the bulk profile of the layer material. Since $Z-u=(X_1-t)/s_1$, a depth with $X_1>t$ is replaced by

$$X=t+(X_1-t)\frac{s_2}{s_1},$$

and a depth with $X_1\le t$ is kept. Dose matching thus stretches or compresses the part of the path beyond the boundary by the ratio of straggles. The order of the ions in depth is preserved.

**Statistical error of the substrate dose.** Let $N$ independent samples be drawn, of which $K$ lie beyond the boundary. Each does so with probability $p=1-\Phi(u)$. The indicator of this event takes the values 0 and 1, so its mean square equals its mean $p$, and its variance is $p-p^2$. Variances of independent samples add, which gives

$$\langle K\rangle=Np,\qquad \operatorname{Var}K=Np(1-p).$$

The estimate $\hat Q_{\rm s}=QK/N$ consequently has mean $Q_{\rm s}$ and relative standard deviation

$$\varepsilon=\frac{\sqrt{Np(1-p)}}{Np}=\sqrt{\frac{\Phi(u)}{N\,[1-\Phi(u)]}} .$$

This is the sampling error within the model. Increasing $N$ reduces it, but leaves any error in the four range parameters or in the premises unchanged.

## 6. Why the counting convention matters

Suppose that ions at negative depth are left out and that the doses between the surface and the boundary are equated instead. Call the resulting equivalent thickness $\tilde t_2$. The condition becomes

$$\int_0^t g_1\,dx=\int_0^{\tilde t_2}g_2\,dx,$$

or, with the integrals evaluated,

$$\Phi\!\left(\frac{\tilde t_2-R_2}{s_2}\right)=\Phi(u)-\Phi\!\left(-\frac{R_1}{s_1}\right)+\Phi\!\left(-\frac{R_2}{s_2}\right).$$

If $R_1/s_1=R_2/s_2$, the last two terms cancel and $\tilde t_2=t_2$ for every $t$. If the ratios differ, the two rules differ, in two respects.

**The ion count.** With $\tilde t_2$, the stopped ions in layer and substrate together number

$$Q\left[\Phi(u)-\Phi\!\left(-\frac{R_1}{s_1}\right)\right]+Q\left[1-\Phi\!\left(\frac{\tilde t_2-R_2}{s_2}\right)\right]
=Q\left[1-\Phi\!\left(-\frac{R_2}{s_2}\right)\right].$$

The layer's Gaussian assigns $Q\Phi(-R_1/s_1)$ ions to escape through the surface. Stopped and escaped ions then sum to

$$Q+Q\left[\Phi\!\left(-\frac{R_1}{s_1}\right)-\Phi\!\left(-\frac{R_2}{s_2}\right)\right],$$

which is not $Q$ when the ratios differ. The boxed rule does conserve $Q$, as shown in Section 3.

**The limit of a vanishing layer.** At $t=0$ one has $u=-R_1/s_1$, and the surface-to-boundary condition gives $\tilde t_2=0$. The bare-substrate profile is recovered. The boxed rule gives instead

$$t_2\big|_{t=0}=R_2-R_1\frac{s_2}{s_1},$$

which places the centre at $R_1s_2/s_1$ rather than at $R_2$. The closed form thus conserves the incident dose for all $t$, and reproduces the bare substrate as $t\to0$ under the further condition $R_1/s_1=R_2/s_2$. The number $R_2-R_1s_2/s_1$ is a direct check on a set of range parameters: it is the displacement of the profile that remains when the layer is removed.

## 7. Illustration: aluminium through an oxide into silicon carbide

Take a model SiO₂ layer on a model SiC substrate. The layer thickness is 100 nm and the incident aluminium dose is 10¹⁵ cm⁻². The four range parameters, for one common beam, are assumed:

| Material | Assumed range (nm) | Assumed straggle (nm) |
|---|---|---|
| Oxide layer, material 1 | 140 | 50 |
| Silicon carbide, material 2 | 110 | 35 |

The results below belong to this model and are not measured properties of the two solids.

**Position of the boundary.** The scaled position is $u=(t-R_1)/s_1$ = −0.800. The boundary is shallower than the mean range in the oxide, so the maximum of the substrate profile lies inside the silicon carbide.

**Equivalent thickness.** The boxed formula gives $t_2$ = 82 nm. For the purpose of dose matching, 100 nm of the model oxide stands for this thickness of the model carbide.

**Substrate profile.** Evaluating the formulas of Sections 3 and 4 gives:

| Quantity | Value |
|---|---|
| Fraction of ions passing the boundary, $1-\Phi(u)$ | 0.788 |
| Dose in the substrate, $Q_{\rm s}$ | 7.88 × 10¹⁴ cm⁻² |
| Concentration just above the boundary, $n(t^-)$ | 5.79 × 10¹⁹ cm⁻³ |
| Concentration just below the boundary, $n(t^+)$ | 8.28 × 10¹⁹ cm⁻³ |
| Maximum concentration in the substrate | 1.14 × 10²⁰ cm⁻³ |
| Depth of this maximum from the outer surface, $x_{\rm c}$ | 128 nm |
| Depth of this maximum below the boundary | 28 nm |
| Mean depth of substrate ions below the boundary, $\bar d$ | 40.9 nm |

The concentration rises by the factor $s_1/s_2$ = 1.43 on entering the carbide.

**Thickness tolerance.** At this thickness the substrate dose falls at a rate of 5.79 × 10¹² cm⁻² per nanometre of added oxide. The maximum moves toward the boundary by 0.700 nm for each added nanometre.

**Sampling error.** With 10000 independent samples, the relative standard deviation of the estimated substrate dose is 0.518 %.

**Effect of the counting convention.** The ratios are $R_1/s_1$ = 2.80 and $R_2/s_2$ = 3.14, so the two rules of Section 6 do not coincide. Counting from the surface gives $\tilde t_2$ = 81.79 nm, against $t_2$ = 82.00 nm from the boxed formula. In the limit of a vanishing oxide, the boxed formula leaves a displacement of 12 nm, which is larger than the difference between the two rules at the chosen thickness.

For this layer, the substrate profile to plot is the carbide Gaussian evaluated at the depth $x-t+t_2$, for $x>t$, multiplied by the full incident dose $Q$. Multiplying by $Q_{\rm s}$ instead would count the loss in the oxide twice, since the truncation at the boundary already contains it.